# Tunnelling Through a Gate Oxide of Nonuniform Thickness: verification in Python

```python
"""Result under test: for transmission T(t) = C exp(-2 kappa t) and Gaussian
thickness t (mean t0, standard deviation sigma), <T>/T(t0) = exp(2 kappa^2 sigma^2).
kappa: amplitude decay (1/nm); t0, sigma: nm; phi: barrier height (eV).
The program also sizes bias, thermal, lateral, sampling and breakdown limits."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import ive, iv, factorial
from scipy.stats import norm

kappa = 0.64 * 10.0       # given per angstrom, converted to 1/nm
sigma = 1.5 / 10.0        # given in angstrom, converted to nm
t0 = 1.5                  # nm
oxide_mass = 0.5          # electron masses, rough SiO2 value
silicon_mass = 0.92       # longitudinal mass, electron masses, rough
electron_energy = 0.1     # eV above the silicon band edge
voltage = 1.0             # V across the oxide
corr_length = 1.5         # nm, rough
field_limit = 10.0        # MV/cm, rough
temperature = 300.0       # K


def decay(barrier_eV, mass):
    """Amplitude decay constant in 1/nm."""
    return np.sqrt(2 * mass * const.m_e * barrier_eV * const.e) / const.hbar * 1e-9


def enhancement(k, s):
    return np.exp(2 * k**2 * s**2)


def thickness_grid(mean, s, count=8001):
    t = np.linspace(0.0, mean + 10 * s, count)
    return t, norm.pdf(t, mean, s)


# Average from its definition, physical thicknesses only.
for k, s, mean in [(kappa, sigma, t0), (3.0, 0.2, 2.0), (8.0, 0.1, 1.5)]:
    t, density = thickness_grid(mean, s)
    direct = trapezoid(density * np.exp(-2 * k * (t - mean)), t)
    assert np.isclose(direct, enhancement(k, s), rtol=1e-6)
factor = enhancement(kappa, sigma)
t, density = thickness_grid(t0, sigma)
weight = density * np.exp(-2 * kappa * (t - t0))
factor_direct = trapezoid(weight, t)
assert abs(factor_direct - 6.3) < 0.05

# Current-weighted thickness distribution and equivalent uniform film.
centre = t0 - 2 * kappa * sigma**2
t_equiv = t0 - kappa * sigma**2
mean_weighted = trapezoid(t * weight, t) / factor_direct
sd_weighted = np.sqrt(trapezoid((t - mean_weighted)**2 * weight, t) / factor_direct)
assert np.isclose(mean_weighted, centre, rtol=1e-6)
assert np.isclose(sd_weighted, sigma, rtol=1e-6)
mean_T = trapezoid(density * np.exp(-2 * kappa * t), t)
assert np.isclose(-np.log(mean_T) / (2 * kappa), t_equiv, rtol=1e-6)

# Variance of one patch relative to its squared mean.
patch_variance = np.exp(4 * kappa**2 * sigma**2) - 1
mean_T2 = trapezoid(density * np.exp(-4 * kappa * t), t)
assert np.isclose(mean_T2 / mean_T**2 - 1, patch_variance, rtol=1e-5)
patches_needed = patch_variance / 0.1**2


def exact_transmission(thickness):
    """Match wave and flux at both faces of a rectangular barrier."""
    thickness = np.atleast_1d(thickness)
    damp = np.exp(-kappa * thickness)
    flux_si = 1j * decay(electron_energy, silicon_mass) / silicon_mass
    flux_ox = kappa / oxide_mass
    # unknowns: reflected, decaying, growing, transmitted amplitudes
    matrix = np.zeros((len(thickness), 4, 4), complex)
    matrix[:, 0, 0] = 1
    matrix[:, 0, 1] = -1
    matrix[:, 0, 2] = -damp
    matrix[:, 1, 0] = -flux_si
    matrix[:, 1, 1] = flux_ox
    matrix[:, 1, 2] = -flux_ox * damp
    matrix[:, 2, 1] = damp
    matrix[:, 2, 2] = 1
    matrix[:, 2, 3] = -1
    matrix[:, 3, 1] = -flux_ox * damp
    matrix[:, 3, 2] = flux_ox
    matrix[:, 3, 3] = -flux_si
    source = np.zeros((len(thickness), 4, 1), complex)
    source[:, 0, 0] = -1
    source[:, 1, 0] = -flux_si
    return np.abs(np.linalg.solve(matrix, source)[:, 3, 0])**2


exact_uniform = exact_transmission(t0)[0]
exact_factor = trapezoid(density * exact_transmission(t), t) / exact_uniform
# Multiple reflections enter only at relative order exp(-2 kappa t).
assert np.isclose(exact_factor, factor, rtol=1e-4)

# Barrier height implied by the given decay, and the effect of oxide voltage.
phi = (const.hbar * kappa * 1e9)**2 / (2 * oxide_mass * const.m_e * const.e)
assert np.isclose(decay(phi, oxide_mass), kappa, rtol=1e-10)
kappa_bias = kappa * 2 * phi / (3 * voltage) * (1 - (1 - voltage / phi)**1.5)


def wkb_integral(thickness):
    return quad(lambda x: decay(phi - voltage * x / thickness, oxide_mass),
                0, thickness)[0]


t_bias = np.linspace(0.05, t0 + 8 * sigma, 501)
action = np.array([wkb_integral(value) for value in t_bias])
bias_direct = trapezoid(norm.pdf(t_bias, t0, sigma)
                        * np.exp(-2 * (action - wkb_integral(t0))), t_bias)
factor_bias = enhancement(kappa_bias, sigma)
assert np.isclose(bias_direct, factor_bias, rtol=1e-5)

thermal_energy = const.k * temperature / const.e
factor_thermal = enhancement(decay(phi - thermal_energy, oxide_mass), sigma)

# Lateral smoothing, Gaussian correlation: quadrature against power series.
a = kappa**2 * sigma**2


def lateral_factor(length):
    ratio = 4 * t0 / (kappa * length**2)
    return np.exp(a) * quad(lambda w: np.exp(-w + a * np.exp(-ratio * w)),
                            0, np.inf)[0]


order = np.arange(25)
series = np.exp(a) * np.sum(a**order / factorial(order)
                           / (1 + order * 4 * t0 / (kappa * corr_length**2)))
factor_lateral = lateral_factor(corr_length)
assert np.isclose(factor_lateral, series, rtol=1e-7)
assert np.isclose(lateral_factor(1000.0), factor, rtol=1e-4)

# Sinusoidal injecting face: solve the decaying-wave boundary problem psi = 1.
period = 4.7              # nm
height = np.sqrt(2) * sigma
q = 2 * np.pi / period
modes = np.arange(21)
rates = np.sqrt(kappa**2 + (modes * q)**2)
x = np.linspace(0, period / 2, 201)
face = height * np.cos(q * x)
basis = np.cos(np.outer(x, modes * q)) * np.exp(-np.outer(face, rates))
coeff = np.linalg.lstsq(basis, np.ones_like(x), rcond=None)[0]
assert np.max(np.abs(basis @ coeff - 1)) < 1e-3
mode_weight = np.where(modes == 0, 1.0, 0.5)
sine_solved = np.sum(mode_weight * coeff**2 * np.exp(-2 * (rates - kappa) * t0))
bessel = iv(modes, kappa * height)
sine_smoothed = np.sum(np.where(modes == 0, 1.0, 2.0) * bessel**2
                       * np.exp(-(modes * q)**2 * t0 / kappa))
sine_local = ive(0, 2 * kappa * height) * np.exp(2 * kappa * height)
# The rule drops squared-slope terms; (height*q)^2 is about 0.08 here.
assert abs(sine_smoothed / sine_solved - 1) < 0.10
assert abs(sine_smoothed - sine_solved) < abs(sine_local - sine_solved)

# Thin spots whose field exceeds the rough limit (1 MV/cm = 0.1 V/nm).
t_limit = voltage / (0.1 * field_limit)
area_share = norm.cdf((t_limit - t0) / sigma)
current_share = norm.cdf((t_limit - centre) / sigma)
t_thin = np.linspace(0, t_limit, 4001)
share_direct = trapezoid(norm.pdf(t_thin, t0, sigma)
                         * np.exp(-2 * kappa * (t_thin - t0)), t_thin) / factor_direct
assert np.isclose(share_direct, current_share, rtol=1e-5)

# Same thickness deviation in an HfO2-like layer.
hafnia_phi, hafnia_mass = 1.5, 0.2
kappa_hafnia = decay(hafnia_phi, hafnia_mass)
factor_hafnia = enhancement(kappa_hafnia, sigma)
assert factor_hafnia < factor

print(f"amplitude decay kappa: {kappa:.2f} 1/nm = {kappa/10:.2f} 1/angstrom")
print(f"thickness deviation sigma: {sigma:.3f} nm = {sigma*10:.1f} angstrom")
print(f"mean thickness t0: {t0:.2f} nm")
print(f"product kappa*sigma: {kappa*sigma:.3f}")
print(f"exponent 2 kappa^2 sigma^2: {2*a:.4f}")
print(f"enhancement, formula: {factor:.4f}")
print(f"enhancement, direct average: {factor_direct:.4f}")
print(f"enhancement, exact barrier matching: {exact_factor:.4f}")
print(f"wrong factor if T decays as exp(-kappa t): {np.exp(a/2):.3f}")
print(f"uniform-film exponential exp(-2 kappa t0): {np.exp(-2*kappa*t0):.3e}")
print(f"area-averaged exponential: {mean_T:.3e}")
print(f"exact uniform-film transmission: {exact_uniform:.3e}")
print(f"silicon mass in exact matching: {silicon_mass:.2f} electron masses")
print(f"electron energy in exact matching: {electron_energy:.2f} eV")
print(f"shift of current-weighted centre: {t0-centre:.3f} nm")
print(f"current-weighted centre: {centre:.3f} nm")
print(f"centre above zero thickness: {centre/sigma:.2f} sigma")
print(f"equivalent uniform thickness: {t_equiv:.3f} nm")
print(f"relative variance of one patch: {patch_variance:.2f}")
print(f"relative deviation of one patch: {np.sqrt(patch_variance):.2f}")
print(f"patches for 10 percent deviation of mean: {patches_needed:.0f}")
print(f"oxide mass: {oxide_mass:.2f} electron masses")
print(f"implied barrier height: {phi:.3f} eV")
print(f"oxide voltage: {voltage:.2f} V")
print(f"mean decay at this voltage: {kappa_bias:.3f} 1/nm")
print(f"enhancement at this voltage: {factor_bias:.3f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {thermal_energy:.4f} eV")
print(f"enhancement with barrier lowered by kT: {factor_thermal:.3f}")
print(f"lateral correlation length: {corr_length:.2f} nm")
print(f"lateral spreading length sqrt(t0/kappa): {np.sqrt(t0/kappa):.3f} nm")
print(f"enhancement with lateral smoothing, estimate: {factor_lateral:.3f}")
print(f"sinusoid test period: {period:.2f} nm")
print(f"sinusoid test height amplitude: {height:.4f} nm")
print(f"sinusoid enhancement, boundary solution: {sine_solved:.3f}")
print(f"sinusoid enhancement, smoothing rule: {sine_smoothed:.3f}")
print(f"sinusoid enhancement, local patches: {sine_local:.3f}")
print(f"field at mean thickness: {10*voltage/t0:.2f} MV/cm")
print(f"field at current-weighted centre (zero-bias kappa): {10*voltage/centre:.2f} MV/cm")
print(f"rough field limit: {field_limit:.1f} MV/cm")
print(f"thickness at field limit: {t_limit:.3f} nm")
print(f"area share above field limit: {100*area_share:.4f} percent")
print(f"current share above limit (zero-bias kappa): {100*current_share:.2f} percent")
print(f"HfO2-like barrier: {hafnia_phi:.2f} eV")
print(f"HfO2-like mass: {hafnia_mass:.2f} electron masses")
print(f"HfO2-like decay: {kappa_hafnia:.3f} 1/nm")
print(f"HfO2-like enhancement, same sigma: {factor_hafnia:.3f}")
print("every check passed")
```

Output:

```
amplitude decay kappa: 6.40 1/nm = 0.64 1/angstrom
thickness deviation sigma: 0.150 nm = 1.5 angstrom
mean thickness t0: 1.50 nm
product kappa*sigma: 0.960
exponent 2 kappa^2 sigma^2: 1.8432
enhancement, formula: 6.3167
enhancement, direct average: 6.3167
enhancement, exact barrier matching: 6.3167
wrong factor if T decays as exp(-kappa t): 1.585
uniform-film exponential exp(-2 kappa t0): 4.587e-09
area-averaged exponential: 2.898e-08
exact uniform-film transmission: 1.235e-09
silicon mass in exact matching: 0.92 electron masses
electron energy in exact matching: 0.10 eV
shift of current-weighted centre: 0.288 nm
current-weighted centre: 1.212 nm
centre above zero thickness: 8.08 sigma
equivalent uniform thickness: 1.356 nm
relative variance of one patch: 38.90
relative deviation of one patch: 6.24
patches for 10 percent deviation of mean: 3890
oxide mass: 0.50 electron masses
implied barrier height: 3.121 eV
oxide voltage: 1.00 V
mean decay at this voltage: 5.856 1/nm
enhancement at this voltage: 4.680
temperature: 300 K
thermal energy kT: 0.0259 eV
enhancement with barrier lowered by kT: 6.221
lateral correlation length: 1.50 nm
lateral spreading length sqrt(t0/kappa): 0.484 nm
enhancement with lateral smoothing, estimate: 4.910
sinusoid test period: 4.70 nm
sinusoid test height amplitude: 0.2121 nm
sinusoid enhancement, boundary solution: 3.394
sinusoid enhancement, smoothing rule: 3.273
sinusoid enhancement, local patches: 3.888
field at mean thickness: 6.67 MV/cm
field at current-weighted centre (zero-bias kappa): 8.25 MV/cm
rough field limit: 10.0 MV/cm
thickness at field limit: 1.000 nm
area share above field limit: 0.0429 percent
current share above limit (zero-bias kappa): 7.88 percent
HfO2-like barrier: 1.50 eV
HfO2-like mass: 0.20 electron masses
HfO2-like decay: 2.806 1/nm
HfO2-like enhancement, same sigma: 1.425
every check passed
```
